# When a stiff mode is not classical: the one-mode scheme for trap capture

**The scheme.** A trap captures a carrier and releases the energy $E$, measured between the two minima. The modes are harmonic, with the same frequencies $\omega_k$ before and after capture, and the electronic coupling is constant (Condon approximation). The mass-weighted shifts $\Delta Q_k$ give $\Delta Q^2=\sum_k\Delta Q_k^2$, and $\langle\cdot\rangle$ is the average with weights $p_k=\Delta Q_k^2/\Delta Q^2$. Along the line joining the minima the curvature is

$$\omega_{\rm eff}^2=\langle\omega^2\rangle .$$

The relaxation energy $\lambda=\sum_k\lambda_k=\tfrac12\Delta Q^2\langle\omega^2\rangle$ is therefore kept. The Huang–Rhys factors $S_k=\lambda_k/\hbar\omega_k$ obey $S_{\rm 1D}\ge\sum_k S_k$, since $\langle\omega^2\rangle^{1/2}\ge\langle\omega\rangle$. The variance of the phonon energy at zero temperature, $\tfrac12\hbar\Delta Q^2\langle\omega^3\rangle$, is underestimated, since $\langle\omega^2\rangle^{3/2}\le\langle\omega^3\rangle$.

**Where the assumption enters.** Let $\theta=k_BT$, $x_k=\hbar\omega_k/\theta$, and let $z$ be time in units of $\hbar/\theta$. The rate is proportional to

$$G(E)=\frac{e^{E/2\theta}}{2\pi\theta}\int dz\,\cos\frac{Ez}{\theta}\,e^{-\Phi(z)},\qquad \Phi=\sum_k S_k\frac{\cosh(x_k/2)-\cos(x_kz)}{\sinh(x_k/2)} .$$

The phonon lines are assumed broad enough that the peak of $e^{-\Phi}$ at $z=0$ alone contributes. If every mode is classical, $x_k\to0$ at fixed $\lambda_k$, then $\Phi\to(\lambda/\theta)(z^2+\tfrac14)$ and

$$G_0=\frac{e^{-(E-\lambda)^2/4\lambda\theta}}{\sqrt{4\pi\lambda\theta}} .$$

This contains $\lambda$ but no separate frequency, so the one-mode and many-mode rates agree.

**The first correction.** Expanding $\Phi$ one order further in $x_k^2$ gives

$$\Phi=\frac{\lambda}{\theta}\left(z^2+\tfrac14\right)-\frac{M}{12\theta^3}\left(z^2+\tfrac14\right)^2,\qquad M=\sum_k\lambda_k(\hbar\omega_k)^2 .$$

To first order in $M$, the Gaussian integrals yield, with $\varepsilon=E/\lambda$ and $\tau=\theta/\lambda$,

$$\frac{G}{G_0}=1+\frac{M}{192\,\theta^3}B,\qquad B=(1-\varepsilon^2)^2+4\tau(1-3\varepsilon^2)+12\tau^2 .$$

The one-mode scheme has $M_{\rm 1D}=\lambda(\hbar\omega_{\rm eff})^2$ instead. Subtracting the two corrections gives

$$\ln\frac{G}{G_{\rm 1D}}\simeq\frac{M-M_{\rm 1D}}{192\,\theta^3}B,\qquad M-M_{\rm 1D}=\tfrac12\hbar^2\Delta Q^2\left(\langle\omega^4\rangle-\langle\omega^2\rangle^2\right)\ge0 .$$

The error is driven by the spread of $\omega^2$, and its sign is that of $B$. At $E=0$, $B$ is positive and the one-mode rate is too small. At $E=\lambda$, $B=-8\tau+12\tau^2$, so for $\tau<2/3$ the one-mode rate is too large.

**Size for a model trap.** Take a model trap with assumed phonon energies of 15 meV (soft) and 50 meV (stiff). The stiff mode has an assumed weight $p_k$ of 0.1; $\lambda$ = 0.8 eV and $E$ = 0.3 eV are also assumed. The temperature is 300 K.

| Quantity | Value |
|---|---|
| $\hbar\omega_{\rm eff}$ | 21.3 meV |
| $B$ | 0.826 |
| $\ln(G/G_{\rm 1D})$, first correction | 0.205 |
| $\ln(G/G_{\rm 1D})$, unexpanded $\Phi$, integrated over $\lvert z\rvert<$ 1.2 | 0.176 |

With the unexpanded $\Phi$, the two-mode rate is 1.19 times the one-mode rate. For this model trap, the one-mode scheme therefore underestimates capture.